Dear colleague,

A weak external potential is screened in one way for a foreign charge and in another for the Kohn--Sham electrons, so an electron system has two dielectric functions. I shall derive both for you from the Dyson equation, show that in jellium they share their zeros, and evaluate them at a density where one of them is negative at long wavelength.

\paragraph{Premises.}
I use Hartree atomic units. The electrons are non-relativistic, move among fixed positive charges, and start from a non-degenerate, spin-unpolarised ground state at zero temperature. They are perturbed by a scalar potential $\delta V_{\rm ext}\,e^{-i\omega t}$, switched on adiabatically so that $\omega$ carries an infinitesimal positive imaginary part, and I work to first order in it. Every potential is the potential energy of an electron, and $n$ is the number density. A product of kernels means integration over the shared position, so the order of factors matters; $1$ is the identity kernel, and inverses are assumed to exist where I write them.

I assume that the time-dependent density is reproduced by non-interacting electrons in the Kohn--Sham potential $V_s=V_{\rm ext}+V_{\rm H}+V_{\rm xc}$. Here $V_{\rm H}$ is the Hartree potential, and the exchange-correlation potential $V_{\rm xc}$ is a causal, differentiable functional of the density. Its derivative $\delta V_{\rm xc}(\mathbf r,t)/\delta n(\mathbf r',t')$ at the ground state, Fourier transformed in $t-t'$, is the kernel $f_{\rm xc}$. The Coulomb kernel is $v=1/|\mathbf r-\mathbf r'|$.

\paragraph{The Dyson equation.}
The response $\chi$ of the interacting electrons and the response $\chi_0$ of the Kohn--Sham electrons describe the same induced density:
\begin{equation}
\delta n=\chi\,\delta V_{\rm ext}=\chi_0\,\delta V_s .
\label{eq:def}
\end{equation}
Linearising the three parts of $V_s$ gives
\begin{equation}
\delta V_s=\delta V_{\rm ext}+(v+f_{\rm xc})\,\delta n .
\label{eq:vs}
\end{equation}
Insert this in the last member of \eqref{eq:def} and replace $\delta n$ by $\chi\,\delta V_{\rm ext}$ throughout. Since $\delta V_{\rm ext}$ is arbitrary,
\begin{equation}
\chi=\chi_0+\chi_0\,(v+f_{\rm xc})\,\chi .
\label{eq:dyson}
\end{equation}

\paragraph{What a test charge feels.}
Let your probe be a classical charge, distinct from the electrons and too weak to disturb them. It couples to the electrostatic field, which is described by the external plus the induced Hartree potential,
\begin{equation}
\delta V_{\rm tc}=\delta V_{\rm ext}+v\,\delta n .
\label{eq:vtc}
\end{equation}
I define the test-charge function by $\delta V_{\rm ext}=\epsilon\,\delta V_{\rm tc}$. Equations \eqref{eq:def} and \eqref{eq:vtc} then give
\begin{equation}
\epsilon^{-1}=1+v\chi .
\label{eq:inv}
\end{equation}
To obtain $\epsilon$ itself, we need the response to $\delta V_{\rm tc}$. Move the kernel term of \eqref{eq:dyson} to the left:
\begin{equation}
(1-\chi_0f_{\rm xc})\,\chi=\chi_0\,(1+v\chi).
\end{equation}
Multiplying from the left by the inverse of the first bracket gives
\begin{equation}
\chi=P\,\epsilon^{-1},\qquad P=(1-\chi_0f_{\rm xc})^{-1}\chi_0 .
\label{eq:P}
\end{equation}
Thus $\delta n=P\,\delta V_{\rm tc}$, and $P$ is called the proper polarisability. Equation \eqref{eq:vtc} now reads $\delta V_{\rm ext}=\delta V_{\rm tc}-vP\,\delta V_{\rm tc}$, so that
\begin{equation}
\epsilon=1-vP .
\label{eq:eps}
\end{equation}

\paragraph{What a Kohn--Sham electron feels.}
I define the test-electron function by $\delta V_{\rm ext}=\epsilon_{\rm te}\,\delta V_s$. Putting $\delta n=\chi_0\,\delta V_s$ in \eqref{eq:vs} yields this function, and putting $\delta n=\chi\,\delta V_{\rm ext}$ there yields its inverse:
\begin{equation}
\epsilon_{\rm te}=1-(v+f_{\rm xc})\,\chi_0,\qquad
\epsilon_{\rm te}^{-1}=1+(v+f_{\rm xc})\,\chi .
\label{eq:te}
\end{equation}
By \eqref{eq:def}, $\chi=\chi_0\,\epsilon_{\rm te}^{-1}$. Subtracting \eqref{eq:vtc} from \eqref{eq:vs} shows that the two screened potentials differ by $f_{\rm xc}\,\delta n$, whence $\delta V_{\rm tc}=(1-f_{\rm xc}\chi_0)\,\delta V_s$. Both belong to the same $\delta V_{\rm ext}$, and therefore
\begin{equation}
\epsilon_{\rm te}=\epsilon\,(1-f_{\rm xc}\chi_0).
\label{eq:factor}
\end{equation}
For $f_{\rm xc}=0$, the random-phase approximation, both functions reduce to $1-v\chi_0$. No translational symmetry has been used so far, so these relations hold for a crystal too.

\paragraph{Jellium: zeros and poles.}
Now let the positive charge be a rigid uniform background, and take the ground state to be uniform. Each kernel depends on $\mathbf r-\mathbf r'$, so Fourier transformation turns it into a number for each wave number $q>0$ and frequency $\omega$, with $v=4\pi/q^2$. Define the local-field factor $G(q,\omega)$ by $f_{\rm xc}=-vG$, and write $D=1+Gv\chi_0$. Then $P=\chi_0/D$, and \eqref{eq:eps}, \eqref{eq:te} and \eqref{eq:factor} become
\begin{equation}
\epsilon=1-\frac{v\chi_0}{1+Gv\chi_0},\qquad
\epsilon_{\rm te}=1-(1-G)\,v\chi_0,\qquad
\epsilon=\frac{\epsilon_{\rm te}}{D}.
\label{eq:jel}
\end{equation}

Consider any point $(q,\omega)$ at which $\chi_0$ and $G$ are finite. If $\epsilon=0$, then $\epsilon_{\rm te}=\epsilon D=0$. Conversely, if $\epsilon_{\rm te}=0$, then $(1-G)v\chi_0=1$, so $v\chi_0$ is not zero. The identity $D=\epsilon_{\rm te}+v\chi_0$ then shows that $D$ is not zero either, and $\epsilon=0$ follows. The two functions thus have the same zeros. These are poles of $\chi=\chi_0/\epsilon_{\rm te}$, at which the density can oscillate without an external potential: the plasmons.

The poles of $\epsilon$ are not shared. If $D=0$, then $Gv\chi_0=-1$, and $\epsilon_{\rm te}=-v\chi_0$ is finite and non-zero while $\epsilon$ diverges. There $\chi=-1/v$, so the induced Hartree potential cancels the external potential and your test charge feels nothing.

The strength of a plasmon also differs between the two functions. Equations \eqref{eq:inv} and \eqref{eq:te} give
\begin{equation}
\frac1{\epsilon_{\rm te}}-1=(1-G)\left(\frac1{\epsilon}-1\right).
\label{eq:weight}
\end{equation}
For real $G$, the spectrum $-\mathrm{Im}\,\epsilon_{\rm te}^{-1}$ is therefore $1-G$ times the loss function $-\mathrm{Im}\,\epsilon^{-1}$ of your test charge. A plasmon line lies at the same frequency in both, with weights in that ratio.

\paragraph{The Kohn--Sham response.}
The orbitals are plane waves filling a sphere of radius $k_F=(3\pi^2n)^{1/3}=(9\pi/4)^{1/3}/r_s$, where $4\pi r_s^3/3=1/n$. The density of states at the Fermi level, for both spins, is $N_0=k_F/\pi^2=3n/k_F^2$. First-order perturbation theory gives
\begin{equation}
\chi_0=2\int_{k<k_F}\frac{d^3k}{(2\pi)^3}
\left[\frac1{\omega-\Delta}-\frac1{\omega+\Delta}\right],
\qquad \Delta=\mathbf k\cdot\mathbf q+\frac{q^2}2 ,
\end{equation}
in which transitions between two occupied states cancel between the terms. Put $x=q/2k_F$ and $u=\omega/qk_F$, and slice the sphere perpendicular to $\mathbf q$. The slice at height $k_Fs$ has area $\pi k_F^2(1-s^2)$, and on it $\Delta=qk_F(s+x)$. Changing $s$ to $-s$ in the first term, we find
\begin{equation}
\chi_0=\frac{N_0}{8x}\,\bigl[H(u-x)-H(u+x)\bigr],
\label{eq:lind}
\end{equation}
with
\begin{equation}
H(z)=\int_{-1}^{1}\frac{1-s^2}{z+s}\,ds
=2z+(1-z^2)\ln\frac{z+1}{z-1}.
\end{equation}
The integral follows from $1-s^2=(1-z^2)+(z+s)(z-s)$. For real $u>1+x$ no denominator vanishes, and $\chi_0$ is real.

Just above the real axis, the real part of $H$ is odd and its imaginary part is even. At $\omega=0$ the imaginary parts in \eqref{eq:lind} therefore cancel, leaving
\begin{equation}
\chi_0(q,0)=-N_0L(x),\qquad
L(x)=\frac12+\frac{1-x^2}{4x}\ln\left|\frac{1+x}{1-x}\right| .
\end{equation}
Expanding the logarithm for $x<1$, and substituting $1/x$ for $x$ in the closed form, give respectively
\begin{equation}
L(x)=1-\sum_{j=1}^{\infty}\frac{x^{2j}}{4j^2-1},\qquad
L(x)+L(1/x)=1 .
\end{equation}
The series shows that $L$ falls monotonically from $1$ to $L(1)=1/2$. The second relation shows that it goes on falling towards $0$ for $x>1$.

\paragraph{The kernel.}
As a further premise I adopt the adiabatic local-density approximation: $V_{\rm xc}$ equals $d(ne_{\rm xc})/dn$ at the local, instantaneous density, where $e_{\rm xc}$ is the exchange-correlation energy per electron of the uniform gas. The kernel is then the real constant $f_{\rm xc}=d^2(ne_{\rm xc})/dn^2$. With the abbreviations
\begin{equation}
\gamma=-N_0f_{\rm xc},\qquad \lambda=\frac1{\pi k_F},
\end{equation}
we have $vN_0=\lambda/x^2$ and $G=\gamma x^2/\lambda$.

The common zero can now be found at long wavelength. For large $z$, expansion of the integrand gives $H=4/(3z)+4/(15z^3)+\dots$, so at fixed $\omega$
\begin{equation}
\chi_0=\frac{nq^2}{\omega^2}\left[1+\frac{3k_F^2q^2}{5\omega^2}+O(q^4)\right].
\end{equation}
Solving $(v+f_{\rm xc})\chi_0=1$ to order $q^2$, with $\omega_p^2=4\pi n$ and $nf_{\rm xc}=-\gamma k_F^2/3$, yields
\begin{equation}
\omega^2=\omega_p^2+\left(\frac35-\frac{\gamma}{3}\right)k_F^2q^2+O(q^4).
\end{equation}

\paragraph{The static sign.}
At $\omega=0$, equation \eqref{eq:jel} reads
\begin{equation}
D=1-\gamma L,\qquad
\epsilon=1+\frac{\lambda L}{x^2(1-\gamma L)},\qquad
\epsilon_{\rm te}=1+\left(\frac{\lambda}{x^2}-\gamma\right)L .
\label{eq:static}
\end{equation}
The number $\gamma$ fixes the compressibility $K$ of the uniform neutral gas, defined by $1/K=n^2\,d\mu/dn$. The chemical potential is $\mu=k_F^2/2+d(ne_{\rm xc})/dn$, so $d\mu/dn=1/N_0+f_{\rm xc}$. Hence $K_0/K=1-\gamma$, where $K_0=N_0/n^2$ is the non-interacting value. For $\gamma\ne1$, letting $L\to1$ in \eqref{eq:static} gives
\begin{equation}
\lim_{q\to0}q^2\epsilon=4\pi n^2K,\qquad
\lim_{q\to0}q^2\epsilon_{\rm te}=4\pi n^2K_0 .
\end{equation}
At small $q$, then, $\epsilon$ has the sign of the compressibility, while $\epsilon_{\rm te}$ is positive.

Suppose that $\gamma>1$. Since $L$ is monotonic, $D$ has a single zero $x_p$, fixed by $L(x_p)=1/\gamma$, and is negative below it and positive above it. For $x\ge x_p$, the sum $\epsilon_{\rm te}=D+\lambda L/x^2$ is positive. For $x<x_p$, the last form in \eqref{eq:static} exceeds $1$ provided that $G(x_p)=\gamma x_p^2/\lambda<1$. Under this condition $\epsilon_{\rm te}$ is positive at every $q$. The function $\epsilon=\epsilon_{\rm te}/D$ is negative for $x<x_p$ and positive for $x>x_p$, changing sign through a pole, and neither function has a static zero.

This negative $\epsilon$ is compatible with stability against weak density waves. In equilibrium, the derivative of the internal energy with respect to the density is a constant minus the applied potential. Building up a static wave $\delta n$ of zero mean by means of $\delta V_{\rm ext}=\delta n/\chi$ therefore costs the internal energy
\begin{equation}
\delta E=-\frac12\int\delta V_{\rm ext}\,\delta n\,d^3r
=\frac{\epsilon_{\rm te}}{2N_0L}\int(\delta n)^2\,d^3r ,
\label{eq:energy}
\end{equation}
where I used $\chi=-N_0L/\epsilon_{\rm te}$. The sign of this cost is that of $\epsilon_{\rm te}$.

\paragraph{Numbers for a model of caesium.}
To represent the conduction electrons of caesium I take jellium with an assumed $r_s=5.6$. To the exchange energy of the uniform gas I add a model correlation energy,
\begin{equation}
e_{\rm xc}=-\frac{3k_F}{4\pi}-\frac{A}{r_s+B},
\end{equation}
with assumed parameters $A=0.44$ and $B=7.8$ in atomic units. The numbers below are properties of this model. Because $d/dn=-(r_s/3n)\,d/dr_s$, the kernel is $f_{\rm xc}=(r_s^2e_{\rm xc}''-2r_se_{\rm xc}')/9n$, with primes denoting derivatives with respect to $r_s$. Its exchange part is $-\pi/k_F^2$, and altogether
\begin{equation}
\gamma=\lambda+\frac{2Ar_s(2r_s+B)}{3k_F^2(r_s+B)^3}.
\end{equation}

Here $k_F=6.48$~nm$^{-1}$. Exchange contributes $\lambda=0.929$ and correlation $0.110$, so $\gamma=1.039$ and $K_0/K=-0.039$. Exchange alone would leave the compressibility positive; with the assumed correlation energy, $\gamma$ passes through $1$ at $r_s=5.41$. The pole of $\epsilon$ lies at $q_p=2k_Fx_p=0.666\,k_F$, or $4.31$~nm$^{-1}$. There $G=0.124$, which is below $1$, so $\epsilon_{\rm te}$ and the energy \eqref{eq:energy} are positive at every $q$, although $\epsilon$ is negative for all $q<q_p$. Equation \eqref{eq:static} gives these static values:

\begin{center}
\begin{tabular}{ccccc}
$q/k_F$ & $G$ & $D$ & $\epsilon$ & $\epsilon_{\rm te}$\\
\hline
$0.5$ & $0.0699$ & $-0.0173$ & $-839$ & $14.5$\\
$1.0$ & $0.280$ & $0.0522$ & $65.9$ & $3.44$\\
$1.5$ & $0.629$ & $0.185$ & $7.98$ & $1.48$
\end{tabular}
\end{center}

At $q=0.5\,k_F$ the induced charge is opposite to the external charge and $1-1/\epsilon=1.0012$ times as large. Your test charge thus feels a potential of reversed sign, while the Kohn--Sham potential keeps the sign of the external one and is reduced by the factor $14.5$. At the same wave number, equations \eqref{eq:jel} and \eqref{eq:lind} place the common zero at $u=2.30$, above the edge $u=1+x$ of the particle--hole continuum. The plasmon is therefore undamped in this model, with an energy of $3.68$~eV, compared with $3.56$~eV at $q\to0$. By \eqref{eq:weight}, its line in $-\mathrm{Im}\,\epsilon_{\rm te}^{-1}$ carries $0.930$ times the weight that it has in your loss function.